# Effective Diffusion Barrier from the Loss of Electron-Diffraction Oscillations

## Problem

A crystal surface cut slightly off a low-index plane is a staircase of terraces. Atoms arrive at a flux $F$, in monolayers per second, and diffuse with coefficient $D$. At low temperature they form islands on the terraces; the islands fill each layer in turn, and the reflected electron intensity oscillates. At high temperature the atoms reach the existing steps first. The steps then advance across the surface, and the oscillations disappear.

On one sample the oscillations disappear at $T_1=833$ K when $F_1=0.1$ monolayer/s, and at $T_2=923$ K when $F_2=1.0$ monolayer/s. Assume that the disappearance occurs at a fixed value of $D/F$.

1. Show under what assumptions $D/F$ is the controlling quantity, and estimate its critical value for a given terrace width.
2. Infer the effective diffusion barrier.
3. Find how this barrier is related to the hop barrier if the diffusion prefactor depends on temperature, or if small clusters can dissociate.
4. Find the uncertainty caused by errors in temperature, and by a drift of the critical ratio.

For the numerical example take a miscut of $2^\circ$, a step height of 0.28 nm and a site spacing of 0.40 nm. These are rough, round values in the regime of molecular-beam epitaxy of GaAs(001).

## Solution

### 1. Why the ratio D/F controls the transition

Lengths are measured in site spacings, so $D$ has the unit sites$^2$/s. On a square lattice, $D$ is then the hop rate in each of the four directions. Suppose that deposition and hopping are the only processes with a rate, that an adatom sticks permanently when it meets a step or another adatom, and that nothing desorbs.

In a time $dt$, a site receives an atom with probability $F\,dt$, and a free adatom hops in a given direction with probability $D\,dt$. Use the deposited coverage $\theta=Ft$ as the clock. Since $dt=d\theta/F$, the two probabilities become

$$
F\,dt=d\theta,\qquad D\,dt=R\,d\theta,\qquad R=\frac{D}{F}.
$$

Flux and diffusion now enter through $R$ alone. The other parameter is the terrace width $L$. Any fixed criterion for lost oscillations, applied at given coverages, therefore has the form $R=R_c(L)$. The value of $R_c$ depends on the criterion, but within this model it does not depend on temperature separately.

**Competition with the steps.** Let $n(x)$ be the adatom density per site on a terrace $0<x<L$ bounded by absorbing steps. Before islands matter, the steady balance of diffusion and deposition is

$$
D\frac{d^2n}{dx^2}+F=0,\qquad n(0)=n(L)=0 .
$$

Integrating twice gives $n=-Fx^2/(2D)+ax+b$. The condition at $x=0$ gives $b=0$, and that at $x=L$ gives $a=FL/(2D)$. Hence

$$
n(x)=\frac{x(L-x)}{2R},\qquad
\bar n=\frac{1}{2RL}\left(\frac{L^3}{2}-\frac{L^3}{3}\right)=\frac{L^2}{12R}.
$$

In the steady state the loss to the steps equals the supply $F$. The loss rate per adatom is therefore $F/\bar n=12D/L^2$, and the mean time to reach a step is $L^2/(12D)$.

The example has a terrace width of $0.28/\tan 2^\circ=8.02$ nm, or $L=20$ sites. Then $L^2/12=33.33$; solving the balance on the discrete lattice gives 33.25, so the continuum profile is adequate here.

**Estimate of the critical ratio.** Let $N$ be the island density per site, dimers included. In a mean-field description, adatoms meet each other at the rate $\sigma Dn^2$ and meet islands at the rate $\sigma DnN$. The capture number $\sigma$ is dimensionless and is taken as the constant 3. Per unit coverage, neglecting the few adatoms used up in forming dimers,

$$
0=1-\frac{12R}{L^2}n-\sigma RnN,\qquad \frac{dN}{d\theta}=\sigma Rn^2 .
$$

The first equation gives $n=1/[R(12/L^2+\sigma N)]$. Inserting this in the second and separating variables,

$$
\left(\frac{12}{L^2}+\sigma N\right)^2dN=\frac{\sigma}{R}\,d\theta .
$$

Integrate from $N=0$ at $\theta=0$:

$$
\frac{1}{3\sigma}\left[\left(\frac{12}{L^2}+\sigma N\right)^3-\left(\frac{12}{L^2}\right)^3\right]=\frac{\sigma\theta}{R}.
$$

As a criterion, place the transition at one island per $L\times L$ area, $N=1/L^2$, at half a monolayer. A factor $L^{-6}$ comes out of the bracket, and

$$
R_c=\frac{3\sigma^2\theta\,L^6}{(12+\sigma)^3-12^3}
=\frac{3\times9\times0.5\times20^6}{3375-1728}\approx5\times10^5 .
$$

The strong dependence on $L$ shows why both measurements must use the same miscut. If $L$ differed by 10% between them, this estimate of $R_c$ would change by a factor $1.1^6\approx1.8$. The sixth power belongs to the mean-field description and the chosen criterion; a real surface need not follow it exactly.

**A lattice simulation** shows the change of growth mode without the mean-field assumption. It follows individual atoms on $40\times50$ sites containing two steps, with irreversible attachment and no extra barrier for hopping down a step. The step density $S$, in edges per site, stands in for the diffraction signal; electron scattering itself is not computed. If layers fill in turn, $S$ is high at half-filled layers and low at full ones. A measure of this is

$$
A=\tfrac12\left[S(0.5)+S(1.5)\right]-S(1.0),
$$

where the arguments are coverages in monolayers. The means of two runs are:

| $D/F$ | $S(0.5)$ | $S(1.0)$ | $S(1.5)$ | $A$ |
|---|---|---|---|---|
| $10^4$ | 0.559 | 0.363 | 0.513 | 0.172 |
| $10^5$ | 0.462 | 0.347 | 0.402 | 0.084 |
| $10^6$ | 0.305 | 0.379 | 0.352 | −0.050 |
| $10^7$ | 0.303 | 0.349 | 0.333 | −0.031 |

Of the three coverages, one full layer has the lowest step density at $D/F=10^5$ but not at $10^6$. On this measure the two ratios lie on either side of the mean-field estimate. Counting nucleation events on the lattice gives about 1.3 per $L\times L$ area at half a monolayer for $10^5$ and 0.15 for $10^6$, roughly a third of the mean-field numbers. The island criterion thus places the lattice transition just above $10^5$, about four times below the mean-field estimate. The bracket is rough: two runs do not fix the size of $A$ at $10^5$, and three coverages do not locate the minimum exactly. At $10^6$ these two runs show a weak maximum where the minimum used to be, and its size is 0.3 of the swing at $10^4$. Single runs scatter by about 0.03 to 0.05 in $A$, so this size is uncertain, but the sign persists: averages over ten or more runs give $A\approx-0.03$ at both $10^6$ and $10^7$, with $S$ highest between 0.75 and 1 monolayer. Almost no islands nucleate at $10^7$, so this variation does not come from island filling, and $A$ has a background that is not zero. Three coverages cannot tell whether it is a transient or a shifted oscillation. What the simulation supports is that the clear layer-filling pattern seen at $10^4$ fades as $D/F$ rises, not the absence of all variation.

The step density also stays far above the value $1/L=0.05$ of straight steps. A possible reason, not examined separately, is that atoms in this model cannot move along a step edge to smooth it.

### 2. The effective barrier

Write $D=D_0\exp(-E/kT)$, with $D_0$ independent of temperature for the moment. Equal critical ratios mean

$$
\frac{D_0e^{-E/kT_1}}{F_1}=\frac{D_0e^{-E/kT_2}}{F_2}.
$$

The prefactor cancels. Multiply by $F_2\,e^{E/kT_1}/D_0$ and take the logarithm:

$$
\frac{F_2}{F_1}=\exp\left[\frac{E}{k}\left(\frac1{T_1}-\frac1{T_2}\right)\right]
\quad\Longrightarrow\quad
E_{\rm eff}=\frac{k\ln(F_2/F_1)}{u},\qquad u=\frac1{T_1}-\frac1{T_2}.
$$

The sign is as it should be: a higher flux needs faster diffusion, hence a higher temperature, so both the logarithm and $u$ are positive. With the data,

$$
E_{\rm eff}=\frac{1.98421\times10^{-4}\ \text{eV/K}}{1.17057\times10^{-4}\ \text{K}^{-1}}=1.695\ \text{eV}\approx1.70\ \text{eV}.
$$

Neither $R_c$ nor $D_0$ was needed. The formula was tested on time-dependent rate equations for adatoms, dimers and larger islands, with the island criterion of part 1. For an input barrier of 1.6951 eV and $D_0=10^{15}$ sites$^2$/s, a search for the transition gave 830.3 K and 919.7 K at the two fluxes. These temperatures return 1.6951 eV, as they must, because the equations contain flux and diffusion only through $D/F$. The test checks the algebra and the numerics, not the premise of a fixed ratio. The lower one also gives the critical ratio of the full equations,

$$
R_c=\frac{10^{15}}{0.1}\exp\left(-\frac{1.6951}{k\times830.3}\right)\approx5\times10^5,
$$

in agreement with the closed estimate. Both are mean-field descriptions with the same capture number, so the agreement checks the approximations of the closed form, not the value of $R_c$ itself.

### 3. What the effective barrier contains

Let the critical ratio change by a factor $g=R_c(T_2)/R_c(T_1)$ between the two measurements, and the prefactor by $\gamma=D_0(T_2)/D_0(T_1)$. At each transition $D=R_cF$, so

$$
\frac{D(T_2)}{D(T_1)}=\gamma\,e^{E_{\rm hop}u/k}=g\,\frac{F_2}{F_1}.
$$

Taking the logarithm and solving for the hop barrier,

$$
E_{\rm hop}=E_{\rm eff}+\frac{k}{u}\left(\ln g-\ln\gamma\right).
$$

The two barriers are equal if $g=\gamma$, and in particular if neither quantity drifts.

**Prefactor proportional to temperature.** Here $g=1$ and $\gamma=T_2/T_1$. The correction is $-k\ln(T_2/T_1)/u$. To simplify it, set $T_2/T_1=e^{2s}$. Then $\ln(T_2/T_1)=2s$, and

$$
u=\frac{T_2-T_1}{T_1T_2}=\frac{e^{s}-e^{-s}}{\sqrt{T_1T_2}}=\frac{2\sinh s}{\sqrt{T_1T_2}} .
$$

The correction is therefore $-k\sqrt{T_1T_2}\,(s/\sinh s)$. When $T_2/T_1$ is close to 1, so is $s/\sinh s$, which leaves $-k\sqrt{T_1T_2}=-0.076$ eV. The hop barrier becomes 1.620 eV for the same two measured temperatures.

The rate equations confirm the shift. With $D_0\propto T$ and an input of 1.6196 eV, the transitions lie at 794.9 K and 876.6 K, and the constant-prefactor formula returns 1.6915 eV. The excess of 0.0719 eV equals $k\sqrt{794.9\times876.6}$ K to the digits shown.

**Clusters that dissociate.** Suppose that clusters of up to $i$ atoms are unstable and that one more atom makes them stable. Let $E_i$ be the energy that binds the $i$-atom cluster. If these clusters are in local equilibrium with the adatoms, their density is $n_i=c\,n^i\exp(E_i/kT)$, with a constant $c$ that counts configurations. A stable island forms when an adatom meets such a cluster, so per unit coverage

$$
\frac{dN}{d\theta}=\sigma Rn\,n_i=\sigma cR\,n^{i+1}e^{E_i/kT}.
$$

The adatom balance of part 1 still gives $n=m/R$, with $m=1/(12/L^2+\sigma N)$ free of $R$ and $T$. Substitution yields

$$
\frac{dN}{d\theta}=\sigma c\,m^{i+1}\left[R^{-i}e^{E_i/kT}\right].
$$

The bracket, not $R$ itself, must now be the same at both transitions. Thus $R_c\propto\exp[E_i/(ikT)]$, which falls as the temperature rises, and $\ln g=-E_iu/(ik)$. The general formula gives

$$
E_{\rm eff}=E_{\rm hop}+\frac{E_i}{i}.
$$

For $i=1$ a single atom has no binding energy, $E_1=0$, and the earlier result returns. For $i=2$ and a chosen dimer bond of 0.30 eV, the hop barrier is $1.695-0.150=1.545$ eV. In this case the premise of a fixed $D/F$ is false, although the data still give a well-defined effective barrier. The choice $i=2$ is an illustration. With nearest-neighbour bonds on a square lattice, the end atom of a trimer is held by one bond, as in a dimer, which points to $i=3$ and $E_3/3=0.20$ eV. The formula also assumes absorbing steps. A bond of 0.30 eV would let kinks maintain an adatom density of about $\exp(-0.60\ \text{eV}/kT)$, or $2\times10^{-4}$ at 833 K and $5\times10^{-4}$ at 923 K. This is 20 to 40% of the terrace density at the transitions computed below, and for $i=3$ it reduces the shift to about 0.11 eV.

The $i=2$ result was tested with dimers that break up at the rate $\sigma Dq$, where $q=\exp(-E_2/kT)$, so that equilibrium was not imposed. With $E_{\rm hop}=1.5451$ eV and $D_0=10^{13}$ sites$^2$/s, the transitions lie at 819.0 K and 906.1 K, and the inferred barrier is 1.6910 eV instead of 1.6951 eV.

The gap of 0.004 eV can be traced. Balancing dimer formation against break-up and growth gives $n^2=qn_2+nn_2$, so that

$$
n_2=\frac{n^2}{q}\,\frac{1}{1+n/q}.
$$

The last factor is the departure from equilibrium. The two transitions correspond to $R\approx3.1\times10^4$ and $2.5\times10^4$. With $n\approx L^2/(12R)$, the ratio $n/q$ is about 0.075 and 0.061. Nucleation is thus reduced by about 1.3% more at the lower temperature. Since the rate varies as $R^{-2}$, this changes the ratio of critical values by half as much, 0.65%. Relative to $\ln10=2.303$, the change lowers the inferred barrier by $1.695\times0.0065/2.303\approx0.005$ eV. This accounts for the gap to the accuracy of the estimate, which leaves out capture by islands and the initial build-up of adatoms and dimers.

### 4. How well the barrier is known

**Temperature errors.** Since $E_{\rm eff}$ is a constant divided by $u$, a small change obeys $dE/E=-du/u$. With $du=-dT_1/T_1^2+dT_2/T_2^2$,

$$
\frac{dE}{E}=\frac{1}{u}\left(\frac{dT_1}{T_1^2}-\frac{dT_2}{T_2^2}\right).
$$

Independent errors of standard deviation $\delta$ add in quadrature:

$$
\frac{\delta E}{E}=\frac{\delta}{u}\sqrt{\frac1{T_1^4}+\frac1{T_2^4}} .
$$

For $\delta=5$ K this is 7.9% of the barrier, or 0.135 eV. Random sampling of the full formula gives 0.138 eV, so the linear estimate suffices.

An error common to both temperatures largely cancels, because its two terms have opposite signs. If both true temperatures are 10 K higher than read, the barrier rises by only 0.039 eV. The error that matters is in the 90 K difference.

A wider flux range helps. For a hundredfold flux ratio starting from 833 K, the same barrier would double $u$ and place the upper transition near 1035 K. The independent 5 K errors would then give about 0.06 eV, provided that the growth mechanism stayed the same over the longer interval. For GaAs this is doubtful: near 1035 K gallium can evaporate at a rate of the order of one monolayer per second, which is no longer small beside the required flux of 10 monolayers/s. Extending the range toward lower flux and temperature avoids this particular problem.

**Drift of the critical ratio.** A twofold change of $R_c$ between the two temperatures shifts the inferred hop barrier by

$$
\frac{k\ln2}{u}=0.51\ \text{eV},
$$

upward if $R_c$ is larger at $T_2$ and downward if it is smaller. A twofold change of the prefactor has the same size and the opposite sign. A drift of $R_c$ by a factor of only 1.2 already shifts the barrier as much as the independent 5 K errors do. The sensitivity is high because the flux changes by only a factor of ten: an unnoticed factor of two is $\ln2/\ln10=30\%$ of the signal on a logarithmic scale.

**Absolute diffusion rate.** For irreversible attachment, the simulation suggests a rough range of $10^5$ to $10^6$ for $R_c$, with the island criterion near the lower edge. At the upper edge,

$$
D(833\ \text{K})=10^6\times0.1=10^5\ \text{sites}^2/\text{s}=1.6\times10^{-10}\ \text{cm}^2/\text{s},
$$

and $D(923\ \text{K})$ is ten times larger. With the barrier of 1.695 eV, this requires $D_0=1.8\times10^{15}$ sites$^2$/s; the lower edge requires $1.8\times10^{14}$. Both exceed a rough atomic vibration rate of $10^{13}$ per second. If $D_0$ were $10^{13}$ sites$^2$/s and $D(833\ \text{K})$ were kept, the barrier would have to be lower by $kT_1\ln180\approx0.37$ eV at the upper edge and by $kT_1\ln18\approx0.21$ eV at the lower. The high prefactor is thus a reason to suspect that 1.70 eV contains more than a hop barrier, though it does not show which contribution is responsible. Dissociating dimers are one possibility: with a bond of 0.30 eV, the rate equations of part 3, which keep trimers stable and steps absorbing, give $R_c\approx3\times10^4$ at 833 K, and the hop barrier of 1.545 eV then requires only $D_0\approx7\times10^{12}$ sites$^2$/s. The absolute rate therefore depends on the assumed attachment mechanism.

**Desorption.** Take a rough desorption barrier of 2.5 eV and an attempt rate of $10^{13}$ per second. An adatom at 923 K then stays for 4.5 s, while it reaches a step in $L^2/(12D)=3.3\times10^{-5}$ s for $D=10^6$ sites$^2$/s. The fraction lost on the way is about $7.5\times10^{-6}$, which is negligible here. Atoms that later leave the steps are not included in this estimate. On GaAs their loss is much larger than this fraction and may reach several percent of the flux at 923 K.

### 5. Comparison with the real material

The fluxes, the miscut and the temperatures of 560 to 650 °C are ordinary for molecular-beam epitaxy of GaAs(001). The model replaces that surface by a square lattice with one mobile species. On the real surface, gallium atoms are incorporated together with arsenic, diffusion differs between the two in-plane directions, and the surface reconstruction depends on temperature and arsenic supply. Atoms can also detach from steps and islands.

The assumption most exposed is therefore that $R_c$ and $D_0$ stay constant over 90 K. The model does not predict their drift, but it gives the price: 0.51 eV for each factor of two. Keeping the sample, the arsenic conditions and the detection criterion the same removes some causes of drift. Measurements at several intermediate fluxes would test whether $\ln F$ is linear in $1/T$, but only coarsely: a barrier that changed by 0.3 eV in the middle of this range would displace the middle temperature by only about 4 K from the straight line, less than the assumed error of 5 K. A straight line would support a single effective barrier, but it would not separate $E_{\rm hop}$ from $E_i/i$, since both enter the same slope.

The data thus give an effective barrier of 1.70 eV under the stated premise. With independent temperature errors of 5 K, it is better written as $1.7\pm0.1$ eV, before any drift of the critical ratio is allowed for. The computed values are collected in the numerical output below.

## Calculated quantities

```
Transition temperatures: 833 K and 923 K
Fluxes: 0.1 and 1.0 monolayers/s
k ln(F2/F1): 1.98421e-04 eV/K
1/T1 - 1/T2: 1.17057e-04 1/K
Effective barrier, constant prefactor: 1.6951 eV
Barrier if prefactor is proportional to T: 1.6196 eV
k sqrt(T1 T2): 0.0756 eV
Hop barrier if dimers bind by 0.30 eV: 1.5451 eV
Miscut 2.0 deg, step height 0.28 nm, site spacing 0.40 nm
Terrace width: 8.02 nm, taken as 20 sites
R times mean adatom density: lattice 33.25, L^2/12 = 33.33
Rate equations, constant prefactor: 830.3 K, 919.7 K, inferred 1.6951 eV
Rate equations, prefactor ~ T: 794.9 K, 876.6 K, inferred 1.6915 eV
Rate equations, dissociating dimers: 819.0 K, 906.1 K, inferred 1.6910 eV
Lattice model: step density (edges/site) at 0.5, 1.0, 1.5 layers
  D/F = 1e+04: 0.559 0.363 0.513; swing 0.172, half-difference of two runs 0.013
  D/F = 1e+05: 0.462 0.347 0.402; swing 0.084, half-difference of two runs 0.003
  D/F = 1e+06: 0.305 0.379 0.352; swing -0.050, half-difference of two runs 0.003
  D/F = 1e+07: 0.303 0.349 0.333; swing -0.031, half-difference of two runs 0.031
Loss criterion: swing below 0.3 of that at D/F = 1e+04
First D/F on this grid with oscillations lost: 1e+06
Implied D at 833 K: 1.0e+05 sites^2/s = 1.6e-10 cm2/s
Implied D at 923 K: 1.0e+06 sites^2/s = 1.6e-09 cm2/s
Implied prefactor D0: 1.8e+15 sites^2/s
Barrier error, independent 5 K errors: 0.135 eV (sampled 0.138 eV)
Barrier shift, both temperatures 10 K higher: 0.039 eV
Barrier shift, twofold drift of critical ratio: 0.510 eV
Desorption inputs (rough): 2.5 eV, 1e+13 1/s
Stay time before desorption at 923 K: 4.5 s
Time to reach a step at 923 K: 3.3e-05 s
Fraction desorbed before reaching a step: 7.5e-06
```
